# Growth Enhancement in Windows Fed by Adatoms from Mask Stripes: verification in Python

```python
"""Selective-area growth: mask stripes (width m) feeding windows (width w).

Result under test: mean window growth rate / planar growth rate
    E = 1 + (2 z / w) tanh(m / 2z),   z = sqrt(D tau),
D = adatom diffusion coefficient on the mask, tau = desorption time there.
Assumed: periodic stripes, steady state, perfect sinks at the mask edges,
no nuclei on the mask, no return of desorbed atoms.
Also tested: the extension to imperfect sinks, with
eps = incorporation time / desorption time in the window,
L = diffusion length in the window, ell = capture length of an edge barrier.
Lengths in nm, times in s, energies in eV, temperatures in K.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import solve_banded, eigh_tridiagonal

KB = const.k / const.e                     # eV/K


def enhancement(m, w, z):
    return 1 + 2 * z * np.tanh(m / (2 * z)) / w


def enhancement_imperfect(m, w, z, eps, L, ell):
    zt = z * np.tanh(m / (2 * z))
    resist = eps / ((1 + eps) * L * np.tanh(w / (2 * L))) + ell / z**2
    return 1 + 2 * zt / (w * (1 + eps) * (1 + zt * resist))


def lattice_capture(m, a, hop_side, k_des):
    """Length of mask whose atoms are captured, from hopping rates alone.

    p_i = probability that an atom on site i reaches an edge before desorbing.
    The two edge sites (p = 1) belong half to the mask.
    """
    n_sites = int(round(m / a)) - 1
    ab = np.zeros((3, n_sites))
    ab[0, 1:] = -hop_side
    ab[1] = 2 * hop_side + k_des
    ab[2, :-1] = -hop_side
    rhs = np.zeros(n_sites)
    rhs[0] += hop_side
    rhs[-1] += hop_side
    p = solve_banded((1, 1), ab, rhs)
    return a * (p.sum() + 1)


def two_region(m, w, D, tau, Dw, t_inc, t_des, k_edge, F, n_eq=0.0, N=1500):
    """Finite volumes from window centre to mask centre, in densities.

    Edge flux = k_edge (n_mask - kappa n_window), kappa = tau / t_des.
    Returns local growth / planar growth, and the mask density.
    """
    dw, dm = w / 2 / N, m / 2 / N
    kappa = tau / t_des
    loss_w = 1 / t_inc + 1 / t_des
    g = 1 / (1 / k_edge + dm / (2 * D) + kappa * dw / (2 * Dw))
    inner_w = np.full(N - 1, Dw / dw)
    inner_m = np.full(N - 1, D / dm)
    from_right = np.concatenate([inner_w, [g], inner_m])
    from_left = np.concatenate([inner_w, [g * kappa], inner_m])
    diag = np.concatenate([np.full(N, loss_w * dw), np.full(N, dm / tau)])
    rhs = np.concatenate([np.full(N, (F + n_eq / t_inc) * dw),
                          np.full(N, F * dm)])
    diag[:-1] += from_left
    diag[1:] += from_right
    ab = np.zeros((3, 2 * N))
    ab[0, 1:] = -from_right
    ab[1] = diag
    ab[2, :-1] = -from_left
    n = solve_banded((1, 1), ab, rhs)
    planar = ((F + n_eq / t_inc) / loss_w - n_eq) / t_inc
    return (n[:N] - n_eq) / t_inc / planar, n[N:]


# ---------------- example: rough, round parameters ----------------
T = 900.0
m, w = 800.0, 200.0
a = 0.4                      # hop length on the oxide
nu = 1e13                    # attempt rate, 1/s
E_des, E_dif = 1.60, 0.50    # desorption and diffusion on the mask
E_des_win = 2.50             # desorption of an adatom from the window
t_inc = 0.01                 # incorporation time in the window
D_win = 9e6                  # window diffusion coefficient, nm^2/s
planar_rate = 0.1            # nm/s
a_GaAs = 0.565               # cubic cell edge, four Ga atoms per cell


def mask_length(temp, e_des=E_des):
    return a / 2 * np.exp((e_des - E_dif) / (2 * KB * temp))


kT = KB * T
hop_side = nu * np.exp(-E_dif / kT) / 4
k_des = nu * np.exp(-E_des / kT)
tau = 1 / k_des
D = a**2 * hop_side
z = mask_length(T)
F = planar_rate * 4 / a_GaAs**3
t_des = np.exp(E_des_win / kT) / nu
eps = t_inc / t_des
L = np.sqrt(D_win / (1 / t_inc + 1 / t_des))
h = m / (2 * z)
E0 = enhancement(m, w, z)

# ---------------- tests: hopping lattice against the formula ----------------
masks = [40.0, 100.0, 200.0, 400.0, 800.0, 1600.0, 3200.0]
lattice_E = []
for mm in masks:
    captured = lattice_capture(mm, a, hop_side, k_des)
    e_lat = 1 + captured / w
    lattice_E.append(e_lat)
    assert abs(e_lat / enhancement(mm, w, z) - 1) < 1e-5
    assert captured < min(mm, 2 * z) * (1 + 1e-5)
# narrow mask: lost fraction h^2/3; wide mask: saturation at 2z
lost = 1 - lattice_capture(40.0, a, hop_side, k_des) / 40.0
assert abs(lost / ((40.0 / (2 * z))**2 / 3) - 1) < 0.01
assert abs((lattice_E[-1] - 1) * w / (2 * z) - 1) < 1e-4
m90 = 2 * z * np.arctanh(0.9)
cap90 = lattice_capture(round(m90 / a) * a, a, hop_side, k_des)
assert abs(cap90 / (2 * z) - 0.9) < 1e-3   # mask rounded to whole sites

# slowest relaxation rate of the mask population
n_sites = int(round(m / a)) - 1
slow = eigh_tridiagonal(np.full(n_sites, 2 * hop_side + k_des),
                        np.full(n_sites - 1, -hop_side), eigvals_only=True,
                        select='i', select_range=(0, 0))[0]
slow_formula = 1 / tau + np.pi**2 * D / m**2
assert abs(slow / slow_formula - 1) < 1e-4

# ---------------- tests: two-region density solution ----------------
# near-perfect sink: profile, enhancement and balance of atoms
t_fast = 1e-7
growth, n_mask = two_region(m, w, D, tau, L**2 / t_fast, t_fast, t_des,
                            1e9 * D / z, F)
N = len(n_mask)
x = m / 2 - (np.arange(N) + 0.5) * (m / 2 / N)
profile = F * tau * (1 - np.cosh(x / z) / np.cosh(h))
assert np.max(np.abs(n_mask - profile)) < 1e-5 * F * tau
assert abs(growth.mean() / E0 - 1) < 1e-5
captured_fraction = np.tanh(h) / h
assert abs(n_mask.mean() / (F * tau) - (1 - captured_fraction)) < 1e-5

# imperfect sinks, including strong cases
for mm, ww, e, ll, cap_len in [(800, 200, 0.3, 300, 50), (300, 500, 1.0, 80, 5),
                               (2000, 100, 0.05, 1000, 200)]:
    ti = e * t_des
    dwin = ll**2 * (1 / ti + 1 / t_des)
    predicted = enhancement_imperfect(mm, ww, z, e, ll, cap_len)
    g, _ = two_region(mm, ww, D, tau, dwin, ti, t_des, D / cap_len, F)
    assert abs(g.mean() / predicted - 1) < 1e-4
    # re-evaporation of 20 % of the flux leaves the ratio unchanged,
    # provided mask atoms are lost only by desorption and capture
    g_ev, _ = two_region(mm, ww, D, tau, dwin, ti, t_des, D / cap_len, F,
                         n_eq=0.2 * F * t_des)
    assert abs(g_ev.mean() / g.mean() - 1) < 1e-6
    # excess growth in the window follows cosh(x/L)
    xw = (np.arange(N) + 0.5) * (ww / 2 / N)
    shape = (g - 1) / (g[0] - 1)
    assert np.max(np.abs(shape / (np.cosh(xw / ll) / np.cosh(xw[0] / ll))
                         - 1)) < 1e-4

# ---------------- neglected effects for the example ----------------
E_slow = enhancement_imperfect(m, w, z, eps, L, 0.0)
barriers = [0.2, 0.4]
ells = [a * np.exp(b / kT) for b in barriers]
E_bar = [enhancement_imperfect(m, w, z, 0.0, L, ell) for ell in ells]
n_top = F * tau * (1 - 1 / np.cosh(h))

# dilute pairs on a square lattice: atoms in pairs / single atoms
# = 4 n a^2 exp(binding/kT); check the factor by counting on a torus
side = 40
dist = np.minimum(np.arange(side), side - np.arange(side))
separation = dist[:, None] + dist[None, :]
near = np.count_nonzero(separation == 1)
far = np.count_nonzero(separation > 1)
b_test = 0.1
odds = near * np.exp(b_test / kT) / far    # two atoms on side^2 sites
assert abs(odds / (4 / side**2 * np.exp(b_test / kT)) - 1) < 0.01
pair_limit = kT * np.log(0.1 / (4 * n_top * a**2))

# mean free path; check the sqrt(2) of relative motion by sampling
rng = np.random.default_rng(1)
v1, v2 = rng.normal(size=(2, 400000, 3))
ratio = (np.linalg.norm(v1 - v2, axis=1).mean()
         / np.linalg.norm(v1, axis=1).mean())
assert abs(ratio / np.sqrt(2) - 1) < 5e-3  # sampling noise about 1e-3
diam = 0.5e-9
p_beam, p_reactor = 1e-5, 50.0             # Torr


def free_path(p_torr):
    return const.k * T / (np.sqrt(2) * np.pi * diam**2 * p_torr * const.torr)


mask_thickness = 20.0
rate = planar_rate * E0

# ---------------- printed numbers ----------------
print(f"temperature = {T:.0f} K, kT = {kT:.5f} eV")
print(f"mask width m = {m:.0f} nm, window width w = {w:.0f} nm")
print(f"hop length = {a} nm, attempt rate = {nu:.0e} 1/s")
print(f"mask desorption energy = {E_des:.2f} eV")
print(f"mask diffusion energy = {E_dif:.2f} eV")
print(f"desorption time tau = {tau:.3e} s")
print(f"mask diffusion coefficient D = {D:.3e} nm^2/s")
print(f"diffusion length z = {z:.1f} nm")
print(f"planar growth rate = {planar_rate} nm/s")
print(f"GaAs cell edge = {a_GaAs} nm, Ga flux F = {F:.3f} /(nm^2 s)")
print(f"m/2z = {h:.4f}, tanh(m/2z) = {np.tanh(h):.4f}")
print(f"flux out of one edge J = {F*z*np.tanh(h):.1f} /(nm s)")
print(f"captured fraction of mask atoms = {captured_fraction:.4f}")
print(f"enhancement E, formula = {E0:.4f}")
print(f"enhancement E, hopping lattice = {lattice_E[4]:.4f}")
print(f"window growth rate = {rate:.4f} nm/s = {rate*3.6:.3f} um/h")
print(f"no-desorption limit 1+m/w = {1+m/w:.3f}")
print(f"wide-mask limit 1+2z/w = {1+2*z/w:.3f}")
for mm, e_lat in zip(masks, lattice_E):
    print(f"m = {mm:.0f} nm: E formula {enhancement(mm, w, z):.4f}, "
          f"lattice {e_lat:.4f}")
print(f"m for 90 % of the largest excess = {m90:.0f} nm")
print(f"slowest relaxation time on mask = {1/slow:.3e} s")
print(f"time to grow one planar GaAs layer = {a_GaAs/2/planar_rate:.2f} s")
print("-- neglected effects --")
print(f"window desorption energy = {E_des_win:.2f} eV")
print(f"window desorption time = {t_des:.2f} s")
print(f"window incorporation time = {t_inc} s, eps = {eps:.2e}")
print(f"window D = {D_win:.1e} nm^2/s, L = {L:.1f} nm")
print(f"E with the above incorporation time = {E_slow:.4f}")
for b, ell, e_b in zip(barriers, ells, E_bar):
    print(f"edge barrier {b} eV: ell = {ell:.1f} nm, E = {e_b:.3f}")
print(f"excess growth, edge/centre = {np.cosh(w/(2*L)):.3f}")
print(f"same with L = 50 nm: {np.cosh(w/100):.2f}")
for temp in (T - 10, T + 10):
    zz = mask_length(temp)
    print(f"T = {temp:.0f} K: z = {zz:.1f} nm, E = {enhancement(m, w, zz):.3f}")
for shift in (-0.1, 0.1):
    zz = mask_length(T, E_des + shift)
    print(f"desorption energy {shift:+.1f} eV: z = {zz:.0f} nm, "
          f"E = {enhancement(m, w, zz):.3f}")
print(f"highest adatom density on mask = {n_top:.2e} /nm^2")
print(f"adatoms in a square of side z = {n_top*z**2:.1f}")
print(f"pair binding for pairs/singles 0.1 = {pair_limit:.3f} eV")
print(f"molecule diameter for free path among like molecules = {diam*1e9:.1f} nm")
print(f"free path at {p_beam:.0e} Torr = {free_path(p_beam):.1f} m")
print(f"free path at {p_reactor:.0f} Torr = {free_path(p_reactor)*1e6:.2f} um")
print(f"time to fill a {mask_thickness:.0f} nm deep opening, side walls neglected = "
      f"{mask_thickness/rate:.0f} s")
print("tests ok")
```

Output:

```
temperature = 900 K, kT = 0.07756 eV
mask width m = 800 nm, window width w = 200 nm
hop length = 0.4 nm, attempt rate = 1e+13 1/s
mask desorption energy = 1.60 eV
mask diffusion energy = 0.50 eV
desorption time tau = 9.112e-05 s
mask diffusion coefficient D = 6.341e+08 nm^2/s
diffusion length z = 240.4 nm
planar growth rate = 0.1 nm/s
GaAs cell edge = 0.565 nm, Ga flux F = 2.218 /(nm^2 s)
m/2z = 1.6640, tanh(m/2z) = 0.9308
flux out of one edge J = 496.2 /(nm s)
captured fraction of mask atoms = 0.5593
enhancement E, formula = 3.2373
enhancement E, hopping lattice = 3.2373
window growth rate = 0.3237 nm/s = 1.165 um/h
no-desorption limit 1+m/w = 5.000
wide-mask limit 1+2z/w = 3.404
m = 40 nm: E formula 1.1995, lattice 1.1995
m = 100 nm: E formula 1.4929, lattice 1.4929
m = 200 nm: E formula 1.9460, lattice 1.9460
m = 400 nm: E formula 2.6383, lattice 2.6383
m = 800 nm: E formula 3.2373, lattice 3.2373
m = 1600 nm: E formula 3.3976, lattice 3.3976
m = 3200 nm: E formula 3.4038, lattice 3.4038
m for 90 % of the largest excess = 708 nm
slowest relaxation time on mask = 4.818e-05 s
time to grow one planar GaAs layer = 2.82 s
-- neglected effects --
window desorption energy = 2.50 eV
window desorption time = 9.99 s
window incorporation time = 0.01 s, eps = 1.00e-03
window D = 9.0e+06 nm^2/s, L = 299.8 nm
E with the above incorporation time = 3.2299
edge barrier 0.2 eV: ell = 5.3 nm, E = 3.193
edge barrier 0.4 eV: ell = 69.5 nm, E = 2.763
excess growth, edge/centre = 1.056
same with L = 50 nm: 3.76
T = 890 K: z = 260.3 nm, E = 3.373
T = 910 K: z = 222.4 nm, E = 3.105
desorption energy -0.1 eV: z = 126 nm, E = 2.257
desorption energy +0.1 eV: z = 458 nm, E = 4.220
highest adatom density on mask = 1.28e-04 /nm^2
adatoms in a square of side z = 7.4
pair binding for pairs/singles 0.1 = 0.551 eV
molecule diameter for free path among like molecules = 0.5 nm
free path at 1e-05 Torr = 8.4 m
free path at 50 Torr = 1.68 um
time to fill a 20 nm deep opening, side walls neglected = 62 s
tests ok
```
